# Axial and in-plane elastic moduli of a thin-walled regular hexagonal honeycomb: a numerical check

```python
"""
Result under test: a deep, thin-walled regular hexagonal honeycomb has
    E3 = Es*phi                  (load along the prism axis 3, exact)
    E1 = E2 -> 1.5*Ew*phi**3     (load in the plane, thin-wall limit)
Symbols: Es, nu = Young modulus and Poisson ratio of the solid;
Ew = Es/(1-nu^2) = plate modulus; s = t/l = wall thickness / wall length;
phi = relative density; K = plane-strain area modulus.
Two independent calculations are used: a periodic frame of beams with free
joint rotations, and a finite-element solution of the full solid cell.
Inside both solvers the wall length is 1.
"""
import numpy as np
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

ROOT3 = np.sqrt(3.0)
CELL_AREA = 1.5 * ROOT3
ANGLES = np.radians([90.0, 210.0, 330.0])
WALL_DIRS = np.column_stack([np.cos(ANGLES), np.sin(ANGLES)])


def density(s):
    return 2 * s / ROOT3 - s**2 / 3


def frame_cell(s):
    """Periodic beam frame, Ew = 1. Returns compliance (11, 22, 12),
    joint rotations and stretching energy share for each unit stress."""
    ei = s**3 / 12
    stretch = np.zeros((6, 6))
    stretch[np.ix_([0, 3], [0, 3])] = s * np.array([[1, -1], [-1, 1]])
    bend = np.zeros((6, 6))
    bend[np.ix_([1, 2, 4, 5], [1, 2, 4, 5])] = ei * np.array(
        [[12, 6, -12, 6], [6, 4, -6, 2], [-12, -6, 12, -6], [6, 2, -6, 4]])
    # unknowns: uA(2), rotA, uB(2), rotB, then eps11, eps22, gamma12
    h_stretch = np.zeros((9, 9))
    h_total = np.zeros((9, 9))
    for c, d in WALL_DIRS:
        rot = np.array([[c, d], [-d, c]])
        to_local = np.zeros((6, 9))
        to_local[0:2, 0:2] = rot
        to_local[2, 2] = 1
        to_local[3:5, 3:5] = rot
        to_local[5, 5] = 1
        to_local[3:5, 6:9] = rot @ np.array([[c, 0, d / 2], [0, d, c / 2]])
        h_stretch += to_local.T @ stretch @ to_local
        h_total += to_local.T @ (stretch + bend) @ to_local
    free, macro = [2, 3, 4, 5], [6, 7, 8]
    response = -np.linalg.solve(h_total[np.ix_(free, free)],
                                h_total[np.ix_(free, macro)])
    stiff = (h_total[np.ix_(macro, macro)]
             + h_total[np.ix_(macro, free)] @ response) / CELL_AREA
    compliance = np.linalg.inv(stiff)
    q = np.zeros((9, 3))
    q[macro] = compliance
    q[free] = response @ compliance
    share = np.diag(q.T @ h_stretch @ q) / np.diag(q.T @ h_total @ q)
    return compliance, q[[2, 5]], share


def solid_cell(s, nu, n_across=4):
    """Finite elements (9-node quads) on the solid cell, Es = 1, uniform
    eps33. Returns stiffness in the order (11, 22, 33, 12), solid fraction."""
    sizes, h = [], s / 4
    while sum(sizes) < 0.5:
        sizes.append(min(h, 0.025))
        h *= 1.5
    half = 0.5 * np.cumsum(sizes) / sum(sizes)
    breaks = np.concatenate([[0.0], half, 1 - half[-2::-1], [1.0]])
    n_along = len(breaks) - 1
    u = np.interp(np.arange(2 * n_along + 1) / 2,
                  np.arange(n_along + 1), breaks)
    v = np.linspace(-0.5, 0.5, 2 * n_across + 1)
    uu, vv = np.meshgrid(u, v, indexing="ij")
    inset = np.abs(vv) * s / ROOT3          # mitred ends of each wall
    x_wall = inset + uu * (1 - 2 * inset)
    y_wall = vv * s
    points = np.concatenate([
        (x_wall[..., None] * d + y_wall[..., None] * np.array([-d[1], d[0]])
         ).reshape(-1, 2) for d in WALL_DIRS])

    # identify points that coincide up to a lattice translation
    lattice = np.column_stack([WALL_DIRS[0] - WALL_DIRS[1],
                               WALL_DIRS[0] - WALL_DIRS[2]])
    frac = (np.linalg.solve(lattice, points.T).T + 0.01234567) % 1.0
    keys = np.round(frac * 1e6 + 0.1234).astype(np.int64)
    _, node_id = np.unique(keys[:, 0] * 10**7 + keys[:, 1],
                           return_inverse=True)
    node_id = node_id.ravel()
    n_nodes = node_id.max() + 1
    assert n_nodes == (3 * (2 * n_along - 1) * (2 * n_across + 1)
                       + 2 * (3 * n_across + 1))

    grid = np.arange(len(points)).reshape(3, len(u), len(v))
    elements = np.array([grid[w, 2*i:2*i+3, 2*j:2*j+3].ravel()
                         for w in range(3) for i in range(n_along)
                         for j in range(n_across)])
    coords = points[elements]
    nodes = node_id[elements]
    dofs = np.stack([2 * nodes, 2 * nodes + 1], axis=2).reshape(-1, 18)

    lam = nu / ((1 + nu) * (1 - 2 * nu))
    mu = 1 / (2 * (1 + nu))
    c_solid = np.zeros((4, 4))
    c_solid[:3, :3] = lam + 2 * mu * np.eye(3)
    c_solid[3, 3] = mu

    n_el = len(elements)
    k_el = np.zeros((n_el, 18, 18))
    f_el = np.zeros((n_el, 18, 4))
    area = 0.0
    gauss, weights = np.polynomial.legendre.leggauss(3)

    def shape(x):
        return (np.array([x * (x - 1) / 2, 1 - x * x, x * (x + 1) / 2]),
                np.array([x - 0.5, -2 * x, x + 0.5]))

    for gx, wx in zip(gauss, weights):
        for gy, wy in zip(gauss, weights):
            nx, dx = shape(gx)
            ny, dy = shape(gy)
            d_shape = np.column_stack([np.outer(dx, ny).ravel(),
                                       np.outer(nx, dy).ravel()])
            jac = np.einsum("eai,aj->eij", coords, d_shape)
            det = np.linalg.det(jac)
            assert det.min() > 0
            grad = np.einsum("aj,eji->eai", d_shape, np.linalg.inv(jac))
            b = np.zeros((n_el, 4, 18))
            b[:, 0, 0::2] = grad[:, :, 0]
            b[:, 1, 1::2] = grad[:, :, 1]
            b[:, 3, 0::2] = grad[:, :, 1]
            b[:, 3, 1::2] = grad[:, :, 0]
            w = det * wx * wy
            bt_c = np.matmul(b.transpose(0, 2, 1), c_solid)
            k_el += w[:, None, None] * np.matmul(bt_c, b)
            f_el += w[:, None, None] * bt_c
            area += w.sum()

    n_dof = 2 * n_nodes
    rows = np.repeat(dofs, 18, axis=1).ravel()
    cols = np.tile(dofs, (1, 18)).ravel()
    k = coo_matrix((k_el.ravel(), (rows, cols)), shape=(n_dof, n_dof)).tocsc()
    f = np.zeros((n_dof, 4))
    np.add.at(f, dofs, f_el)
    q = np.zeros((n_dof, 4))
    q[2:] = splu(k[2:, 2:].tocsc()).solve(-f[2:])   # one node held fixed
    return (c_solid * area + f.T @ q) / CELL_AREA, area / CELL_AREA


# ---- beam frame: joint rotations, moduli, isotropy, energy share ----
for s in (0.02, 0.1, 0.3):
    comp, rotations, share = frame_cell(s)
    e_beam = 4 / ROOT3 * s**3 / (1 + 3 * s**2)
    nu_beam = (1 - s**2) / (1 + 3 * s**2)
    assert np.abs(rotations).max() < 1e-8 * np.abs(comp).max()
    assert abs(1 / comp[0, 0] / e_beam - 1) < 1e-8
    assert abs(1 / comp[1, 1] / e_beam - 1) < 1e-8
    assert abs(-comp[0, 1] / comp[0, 0] - nu_beam) < 1e-8
    assert abs(1 / comp[2, 2] / (e_beam / (2 * (1 + nu_beam))) - 1) < 1e-8
    assert np.allclose(share[:2], 3 * s**2 / (1 + 3 * s**2), rtol=1e-6)

# ---- full solid cell ----
nu = 0.2
plate = 1 / (1 - nu**2)
s_list = np.array([0.0125, 0.025, 0.05, 0.1, 0.2])
phi, e3, e1, e1_strain, k_area = (np.zeros(5) for _ in range(5))
for i, s in enumerate(s_list):
    stiff, phi[i] = solid_cell(s, nu)
    comp = np.linalg.inv(stiff)
    plane = np.linalg.inv(stiff[np.ix_([0, 1, 3], [0, 1, 3])])
    e3[i], e1[i] = 1 / comp[2, 2], 1 / comp[0, 0]
    e1_strain[i] = 1 / plane[0, 0]
    k_area[i] = (stiff[0, 0] + stiff[0, 1]) / 2
    assert abs(phi[i] / density(s) - 1) < 1e-9
    assert abs(e3[i] / density(s) - 1) < 1e-6
    assert abs(-comp[0, 2] / comp[2, 2] - nu) < 1e-6
    assert abs(comp[1, 1] / comp[0, 0] - 1) < 1e-5
    extra = comp[0, 0] - plane[0, 0]
    # difference of two large compliances: rounding limits the precision
    assert abs(extra / (nu**2 / density(s)) - 1) < 1e-2

ratio_e1 = e1 / (1.5 * plate * phi**3)
ratio_k = k_area / (plate * phi / 4)


def thin_limit(r):
    """Quadratic extrapolation to s = 0 from s0, 2*s0, 4*s0."""
    return (8 * r[0] - 6 * r[1] + r[2]) / 3


limit_e1, limit_k = thin_limit(ratio_e1), thin_limit(ratio_k)
exponent_e1 = np.diff(np.log(e1)) / np.diff(np.log(phi))
exponent_e3 = np.diff(np.log(e3)) / np.diff(np.log(phi))
exponent_k = np.diff(np.log(k_area)) / np.diff(np.log(phi))
# The mesh does not resolve the stress singularity at the re-entrant corners,
# so the finite-element E1 is high by about 0.1% at s = 0.0125, 0.4% at
# s = 0.05, 0.8% at s = 0.1 and 1.2% at s = 0.2. The tolerance on the
# thin-wall limits allows for mesh and extrapolation errors.
assert abs(limit_e1 - 1) < 3e-3
assert abs(limit_k - 1) < 3e-3
assert abs(exponent_e1[0] - 3) < 0.1
assert np.allclose(exponent_e3, 1, atol=1e-5)
assert abs(exponent_k[0] - 1) < 0.05
# the deviation from the cubic law is of first order in s, not second
slope = (ratio_e1[:2] - 1) / s_list[:2]
assert abs(slope[0] / slope[1] - 1) < 0.3

print("Full solid cell, nu = %.2f (finite elements)" % nu)
print("  t/l     phi       E3/Es     E1/Es       E1/(1.5 Ew phi^3)  K/(Ew phi/4)")
for i, s in enumerate(s_list):
    print("  %.4f  %.6f  %.6f  %.4e  %.4f             %.4f"
          % (s, phi[i], e3[i], e1[i], ratio_e1[i], ratio_k[i]))
print("Local exponents between successive rows (dimensionless):")
print("  E1:", " ".join("%.3f" % x for x in exponent_e1))
print("  E3:", " ".join("%.3f" % x for x in exponent_e3))
print("  K :", " ".join("%.3f" % x for x in exponent_k))
print("Thin-wall limit of E1/(1.5 Ew phi^3): %.4f" % limit_e1)
print("Thin-wall limit of K/(Ew phi/4): %.4f" % limit_k)
print("(E1 ratio - 1)/(t/l) at the two thinnest: %.3f %.3f" % tuple(slope))

# ---- worked example with round model parameters ----
es_gpa, length_nm, stress_mpa = 50.0, 200.0, 0.1
ew_gpa = es_gpa * plate
print("Example: Es = %.1f GPa, nu = %.2f, Ew = %.3f GPa, l = %.0f nm"
      % (es_gpa, nu, ew_gpa, length_nm))
for i in (2, 3):
    s = s_list[i]
    law_mpa = 1.5e3 * ew_gpa * phi[i]**3
    print("Wall thickness t = %.0f nm, t/l = %.3f" % (s * length_nm, s))
    print("  phi thin-wall = %.5f, phi exact = %.5f" % (2*s/ROOT3, phi[i]))
    print("  E3 = Es phi = %.4f GPa" % (es_gpa * density(s)))
    print("  E1 cubic law with exact phi = %.3f MPa" % law_mpa)
    print("  E1 beam, bending only = %.3f MPa" % (4e3/ROOT3*ew_gpa*s**3))
    print("  E1 beam, bending and stretching = %.3f MPa"
          % (4e3 / ROOT3 * ew_gpa * s**3 / (1 + 3 * s**2)))
    print("  E1 finite elements = %.3f MPa" % (1e3 * es_gpa * e1[i]))
    print("  E1 finite elements, eps33 = 0: %.3f MPa"
          % (1e3 * es_gpa * e1_strain[i]))
    print("  E3/E1: cubic law %.1f, finite elements %.1f"
          % (1e3 * es_gpa * density(s) / law_mpa, e3[i] / e1[i]))
s = s_list[2]
load = 1.5 * stress_mpa * 1e6 * length_nm * 1e-9
deflection = load / 2 / (ew_gpa * 1e9 * s**3) * 1e9
elongation = load * ROOT3 / 2 / (ew_gpa * 1e9 * s) * 1e9
strain = (deflection / 2 + elongation * ROOT3 / 2) / (length_nm * ROOT3 / 2)
frame_strain = frame_cell(s)[0][0, 0] * stress_mpa / (ew_gpa * 1e3)
assert abs(strain / frame_strain - 1) < 1e-8
print("Beam picture at t/l = %.3f, stress along 1 = %.2f MPa" % (s, stress_mpa))
print("  force per depth on inclined wall = %.4f N/m" % load)
print("  transverse deflection = %.4f nm" % deflection)
print("  axial elongation = %.5f nm" % elongation)
print("  strain along 1 = %.5f" % strain)
print("  stretching share of energy = %.5f" % frame_cell(s)[2][0])
print("Doubling t from 10 to 20 nm (finite elements):")
print("  E3 factor = %.3f, E1 factor = %.3f, phi factor = %.3f"
      % (e3[3] / e3[2], e1[3] / e1[2], phi[3] / phi[2]))
print("checks complete")
```

It prints:

```
Full solid cell, nu = 0.20 (finite elements)
  t/l     phi       E3/Es     E1/Es       E1/(1.5 Ew phi^3)  K/(Ew phi/4)
  0.0125  0.014382  0.014382  4.7222e-06  1.0160             1.0078
  0.0250  0.028659  0.028659  3.7919e-05  1.0310             1.0156
  0.0500  0.056902  0.056902  3.0462e-04  1.0582             1.0316
  0.1000  0.112137  0.112137  2.4245e-03  1.1004             1.0646
  0.2000  0.217607  0.217607  1.8215e-02  1.1313             1.1353
Local exponents between successive rows (dimensionless):
  E1: 3.021 3.038 3.058 3.042
  E3: 1.000 1.000 1.000 1.000
  K : 1.011 1.023 1.046 1.097
Thin-wall limit of E1/(1.5 Ew phi^3): 1.0001
Thin-wall limit of K/(Ew phi/4): 1.0000
(E1 ratio - 1)/(t/l) at the two thinnest: 1.280 1.238
Example: Es = 50.0 GPa, nu = 0.20, Ew = 52.083 GPa, l = 200 nm
Wall thickness t = 10 nm, t/l = 0.050
  phi thin-wall = 0.05774, phi exact = 0.05690
  E3 = Es phi = 2.8451 GPa
  E1 cubic law with exact phi = 14.393 MPa
  E1 beam, bending only = 15.035 MPa
  E1 beam, bending and stretching = 14.923 MPa
  E1 finite elements = 15.231 MPa
  E1 finite elements, eps33 = 0: 15.234 MPa
  E3/E1: cubic law 197.7, finite elements 186.8
Wall thickness t = 20 nm, t/l = 0.100
  phi thin-wall = 0.11547, phi exact = 0.11214
  E3 = Es phi = 5.6068 GPa
  E1 cubic law with exact phi = 110.162 MPa
  E1 beam, bending only = 120.281 MPa
  E1 beam, bending and stretching = 116.778 MPa
  E1 finite elements = 121.227 MPa
  E1 finite elements, eps33 = 0: 121.331 MPa
  E3/E1: cubic law 50.9, finite elements 46.3
Beam picture at t/l = 0.050, stress along 1 = 0.10 MPa
  force per depth on inclined wall = 0.0300 N/m
  transverse deflection = 2.3040 nm
  axial elongation = 0.00998 nm
  strain along 1 = 0.00670
  stretching share of energy = 0.00744
Doubling t from 10 to 20 nm (finite elements):
  E3 factor = 1.971, E1 factor = 7.959, phi factor = 1.971
checks complete
```
